# Oscillator-Strength Sums in Time-Dependent DFT and the Tamm–Dancoff Approximation: test program

```python
"""Casida oscillator strengths and the f-sum rule, Be atom, LDA, z channel, Hartree units.
Tested: f from Casida vectors vs the non-Hermitian (X,Y) problem and PySCF TDDFT/TDA;
alpha vs finite-field SCF and a direct response solve; kernel independence of sum f;
the TDA excess vs radial quadrature; velocity and mixed forms; exact-exchange boundary."""
import numpy as np
from scipy.linalg import eigh
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.constants import physical_constants
from pyscf import gto, dft, scf, ao2mo, tdscf

scf.hf.MUTE_CHKFILE = True
EV = physical_constants["Hartree energy in eV"][0]
XC, A0, RATIO, NEXP, NEL = "lda,vwn", 0.015, 2.4, 15, 4
exps = A0 * RATIO ** np.arange(NEXP)
mol = gto.M(atom="Be 0 0 0", verbose=0,
            basis={"Be": [[l, [float(a), 1.0]] for l in (0, 1) for a in exps]})
eri = mol.intor("int2e", aosym="s8")
S_ao, z_ao = mol.intor("int1e_ovlp"), mol.intor("int1e_r")[2]
dz_ao = -mol.intor("int1e_ipovlp")[2]          # <mu|d/dz|nu>
hcore = mol.intor("int1e_kin") + mol.intor("int1e_nuc")

def run_scf(field):
    m = dft.RKS(mol)
    m.xc, m.chkfile, m._eri = XC, None, eri
    m.grids.atom_grid, m.grids.prune, m.small_rho_cutoff = (80, 50), None, 0.0
    m.conv_tol, m.conv_tol_grad, m.max_cycle = 1e-11, 1e-8, 200
    m.get_hcore = lambda *args: hcore + field * z_ao
    m.kernel()
    assert m.converged
    return m

mf = run_scf(0.0)
fock, loc = mf.get_fock(), mol.ao_loc_nr()

def block_orbitals(idx):
    e, c = eigh(fock[np.ix_(idx, idx)], S_ao[np.ix_(idx, idx)])
    full = np.zeros((mol.nao, len(idx)))
    full[idx] = c
    return e, full

es, Cs = block_orbitals([loc[b] for b in range(mol.nbas) if mol.bas_angular(b) == 0])
ev, Cv = block_orbitals([loc[b] + 2 for b in range(mol.nbas) if mol.bas_angular(b) == 1])
no, nv = 2, NEXP
eo, Co = es[:no], Cs[:, :no]
n = no * nv
D = (ev[None, :] - eo[:, None]).ravel()
d, g = (Co.T @ z_ao @ Cv).ravel(), (Co.T @ dz_ao @ Cv).ravel()

# coupling matrices
KH = ao2mo.general(eri, (Co, Cv, Co, Cv), compact=False).reshape(n, n)
ao, w = dft.numint.eval_ao(mol, mf.grids.coords), mf.grids.weights
po, pv = ao @ Co, ao @ Cv
fxc = lambda rho: np.ravel(dft.libxc.eval_xc(XC, rho, spin=0, deriv=2)[2][0])
pair = np.einsum("gi,ga->gia", po, pv).reshape(-1, n)
Kxc = pair.T @ (pair * (w * fxc(2 * (po ** 2).sum(1)))[:, None])
K = KH + Kxc
G = np.random.default_rng(1).normal(size=(n, n))
kernels = {"none": 0 * K, "ALDA/2": 0.5 * K, "ALDA": K, "Hartree": KH, "2*Hartree": 2 * KH,
           "contact g=1": pair.T @ (pair * w[:, None]), "random": 0.01 * G @ G.T}

def casida(Km):
    s = np.sqrt(D)
    w2, F = np.linalg.eigh(s[:, None] * (np.diag(D) + 4 * Km) * s[None, :])
    assert w2.min() > 0
    return np.sqrt(w2), 4 * ((d * s) @ F) ** 2

def rpa(A, B):
    """Non-Hermitian problem, X.X - Y.Y = 1; returns omega, length and velocity f."""
    val, vec = np.linalg.eig(np.block([[A, B], [-B, -A]]))
    assert np.abs(val.imag).max() < 1e-9
    val, vec = val.real, vec.real
    keep = np.argsort(val)[n:]
    om, X, Y = val[keep], vec[:n, keep], vec[n:, keep]
    nrm = (X ** 2).sum(0) - (Y ** 2).sum(0)
    assert nrm.min() > 0
    return om, 4 * om * (d @ (X + Y)) ** 2 / nrm, 4 * (g @ (X - Y)) ** 2 / nrm / om

def tda(Km):
    om, X = np.linalg.eigh(np.diag(D) + 2 * Km)
    return om, 4 * om * (d @ X) ** 2, 4 * (g @ X) ** 2 / om, 4 * (d @ X) * (g @ X)

def alpha_direct(Km, om):
    A, B, I = np.diag(D) + 2 * Km, 2 * Km, np.eye(n)
    xy = np.linalg.solve(np.block([[A - om * I, B], [B, A + om * I]]), np.r_[d, d])
    return (2 * d @ (xy[:n] + xy[n:])).real

S0, S0v = 4 * d @ (D * d), 4 * g @ (g / D)
print(f"inputs: N = {NEL}, exponents {A0}*{RATIO}^k bohr^-2, k=0..{NEXP-1}, transitions = {n}")
print(f"E_LDA = {mf.e_tot:.5f} Ha")
print(f"eps(1s) = {eo[0]:.5f}, eps(2s) = {eo[1]:.5f}, eps(2p) = {ev[0]:.5f} Ha")
print(f"4 d.Delta.d = {S0:.6f}, defect from N = {S0-NEL:.2e}; 4 g.Delta^-1.g = {S0v:.6f}")
print(f"  from 1s: {4*d[:nv]@(D*d)[:nv]:.5f}, from 2s: {4*d[nv:]@(D*d)[nv:]:.5f}")
assert abs(S0 - NEL) < 0.02                     # finite-basis residual only
print("kernel: sums of f  full(L) full(V) | TDA(L) TDA(V) TDA(mixed) | 8 d.K.d")
U = 1e5
tda_v = {}
for name, Km in kernels.items():
    oc, fc = casida(Km)
    om, fl, fv = rpa(np.diag(D) + 2 * Km, 2 * Km)
    assert np.allclose(oc, om, rtol=1e-5) and np.allclose(fc, fl, atol=1e-5)
    assert abs(fl.sum() - S0) < 1e-6 and abs(fv.sum() - S0v) < 1e-6
    assert abs(U ** 2 * alpha_direct(Km, 1j * U) - S0) < 1e-5
    assert abs(alpha_direct(Km, 0.1) / (fc / (oc ** 2 - 0.01)).sum() - 1) < 1e-5
    ot, tl, tv, tm = tda(Km)
    assert abs(tl.sum() - S0 - 8 * d @ Km @ d) < 1e-7
    assert abs(tm.sum() - NEL) < 1e-6           # exact: z*phi_i is in the basis
    tda_v[name] = tv.sum()
    print(f"{name:12s}{fl.sum():.5f} {fv.sum():.5f} | {tl.sum():.5f} {tv.sum():.5f} "
          f"{tm.sum():.5f} | {8*d@Km@d:.5f}")
assert abs(tda_v["ALDA"] - tda_v["none"]) > 0.05

# TDA excess by radial quadrature of rho = z n / 2
t = np.linspace(np.log(1e-6), np.log(30.0), 20001)
r = np.exp(t)
dens = 2 * ((dft.numint.eval_ao(mol, np.c_[0 * r, 0 * r, r]) @ Co) ** 2).sum(1)
inner = cumulative_trapezoid(dens * r ** 5, t, initial=0.0)
zn_H = (4 * np.pi / 3) ** 2 * 2 * trapezoid(dens * r ** 2 * inner, t)
zn_xc = 4 * np.pi / 3 * trapezoid(dens ** 2 * fxc(dens) * r ** 5, t)
assert abs(2 * zn_H / (8 * d @ KH @ d) - 1) < 1e-5
assert abs(2 * zn_xc / (8 * d @ Kxc @ d) - 1) < 1e-4
assert zn_H > 0 > zn_xc and 2 * (zn_H + zn_xc) > 0.1
print(f"radial: (zn|zn) = {zn_H:.5f}, int z^2 n^2 fxc = {zn_xc:.5f} Ha bohr^2")
print(f"TDA excess: Hartree {2*zn_H:.5f}, xc {2*zn_xc:.5f}, total {2*(zn_H+zn_xc):.5f}"
      f" = {200*(zn_H+zn_xc)/S0:.1f} % of the sum")

# PySCF iterative solvers: isotropic f summed over the threefold 2s->2p line
oc, fc = casida(K)
ot, tl, tv, tm = tda(K)
for label, td, o0, f0 in (("TDDFT", mf.TDDFT(), oc[0], fc[0]), ("TDA", mf.TDA(), ot[0], tl[0])):
    td.nstates = 6
    td.kernel()
    near = np.abs(np.asarray(td.e) - o0) < 1e-5
    fsum = np.asarray(td.oscillator_strength())[near].sum()
    assert near.sum() == 3 and abs(fsum - f0) < 1e-3
    print(f"PySCF {label}: 2s->2p f = {fsum:.4f}; this code {f0:.4f}")
order = np.argsort(D)
print("state: KS omega(Ha) f | full omega f | TDA omega f(L)")
for k in range(3):
    q = order[k]
    print(f"{k+1}: {D[q]:.5f} {4*D[q]*d[q]**2:.5f} | {oc[k]:.5f} {fc[k]:.5f} | {ot[k]:.5f} {tl[k]:.5f}")
print(f"line 1 in eV: KS {D[order[0]]*EV:.3f}, full {oc[0]*EV:.3f}, TDA {ot[0]*EV:.3f}")
print(f"line 1 TDA: f(V) = {tv[0]:.5f}, f(mixed) = {tm[0]:.5f}")

# static polarizability: finite field with Richardson extrapolation
FIELD = 1e-3
aF = [-np.sum(run_scf(x).make_rdm1() * z_ao) / x for x in (FIELD, 2 * FIELD)]
a_ff, a_sos = (4 * aF[0] - aF[1]) / 3, (fc / oc ** 2).sum()
assert abs(a_ff / a_sos - 1) < 2e-4
print(f"mu/F at F = {FIELD}, {2*FIELD} a.u.: {aF[0]:.4f}, {aF[1]:.4f} bohr^3")
print(f"alpha(0): finite field {a_ff:.3f}, sum f/omega^2 {a_sos:.3f} bohr^3")
print(f"alpha(0): KS uncoupled {4*d@(d/D):.3f}, TDA {(tl/ot**2).sum():.3f} bohr^3")
print(f"alpha(0.1 Ha) = {alpha_direct(K, 0.1):.3f} bohr^3")
print(f"u^2 alpha(iu) at u = {U:.0e} Ha: {U**2*alpha_direct(K, 1j*U):.6f}")

# single-transition model, checked by a 2x2 eigenproblem
q = order[0]
D1, K1, d1 = D[q], K[q, q], abs(d[q])
val, vec = np.linalg.eig(np.array([[D1 + 2 * K1, 2 * K1], [-2 * K1, -D1 - 2 * K1]]))
j = np.argmax(val)
X1, Y1 = vec[:, j] / np.sqrt(vec[0, j] ** 2 - vec[1, j] ** 2)
assert abs(val[j] - np.sqrt(D1 ** 2 + 4 * D1 * K1)) < 1e-12
assert abs(4 * val[j] * d1 ** 2 * (X1 + Y1) ** 2 - 4 * D1 * d1 ** 2) < 1e-10
print(f"one pole: Delta = {D1:.5f} Ha, K = {K1:.5f} Ha, |d| = {d1:.5f} bohr")
print(f"  K Hartree = {KH[q,q]:.5f} Ha, K xc = {Kxc[q,q]:.5f} Ha")
print(f"  full: omega = {val[j]:.5f} Ha, |X| = {abs(X1):.5f}, |Y| = {abs(Y1):.5f}, "
      f"(X+Y)^2 = {(X1+Y1)**2:.5f}, f = {4*D1*d1**2:.5f}")
print(f"  TDA: omega = {D1+2*K1:.5f} Ha, f = {4*(D1+2*K1)*d1**2:.5f}, ratio = {1+2*K1/D1:.4f}")

# boundary: exact-exchange kernel on fixed LDA orbitals
CX = 0.1
ijab = ao2mo.general(eri, (Co, Co, Cv, Cv), compact=False).reshape(no, no, nv, nv)
ijab = ijab.transpose(0, 2, 1, 3).reshape(n, n)
ibja = np.einsum("ibja->iajb", KH.reshape(no, nv, no, nv)).reshape(n, n)
Ax, Bx = np.diag(D) + 2 * K - CX * ijab, 2 * K - CX * ibja
sx = rpa(Ax, Bx)[1].sum()
assert abs(sx - (S0 - 4 * CX * d @ (ijab - ibja) @ d)) < 1e-6 and abs(sx - S0) > 0.01
print(f"exchange fraction c = {CX}, fixed orbitals: sum f = {sx:.5f}, shift = {sx-S0:.5f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
inputs: N = 4, exponents 0.015*2.4^k bohr^-2, k=0..14, transitions = 30
E_LDA = -14.44700 Ha
eps(1s) = -3.85635, eps(2s) = -0.20574, eps(2p) = -0.07718 Ha
4 d.Delta.d = 4.000081, defect from N = 8.05e-05; 4 g.Delta^-1.g = 3.999924
  from 1s: 2.00001, from 2s: 2.00007
kernel: sums of f  full(L) full(V) | TDA(L) TDA(V) TDA(mixed) | 8 d.K.d
none        4.00008 3.99992 | 4.00008 3.99992 4.00000 | 0.00000
ALDA/2      4.00008 3.99992 | 4.45195 3.65213 4.00000 | 0.45187
ALDA        4.00008 3.99992 | 4.90382 3.43413 4.00000 | 0.90373
Hartree     4.00008 3.99992 | 5.56710 3.18478 4.00000 | 1.56702
2*Hartree   4.00008 3.99992 | 7.13412 2.85057 4.00000 | 3.13404
contact g=1 4.00008 3.99992 | 4.35219 3.69737 4.00000 | 0.35211
random      4.00008 3.99992 | 8.12518 2.67314 4.00000 | 4.12510
radial: (zn|zn) = 0.78351, int z^2 n^2 fxc = -0.33164 Ha bohr^2
TDA excess: Hartree 1.56702, xc -0.66328, total 0.90374 = 22.6 % of the sum
PySCF TDDFT: 2s->2p f = 1.3039; this code 1.3039
PySCF TDA: 2s->2p f = 1.7203; this code 1.7203
state: KS omega(Ha) f | full omega f | TDA omega f(L)
1: 0.12856 1.30321 | 0.17718 1.30394 | 0.18707 1.72032
2: 0.22964 0.00380 | 0.23335 0.06790 | 0.23680 0.28443
3: 0.31876 0.07505 | 0.31941 0.01264 | 0.32210 0.00597
line 1 in eV: KS 3.498, full 4.821, TDA 5.091
line 1 TDA: f(V) = 0.79177, f(mixed) = 1.16709
mu/F at F = 0.001, 0.002 a.u.: 43.7992, 43.8069 bohr^3
alpha(0): finite field 43.797, sum f/omega^2 43.797 bohr^3
alpha(0): KS uncoupled 80.561, TDA 55.065 bohr^3
alpha(0.1 Ha) = 63.528 bohr^3
u^2 alpha(iu) at u = 1e+05 Ha: 4.000080
one pole: Delta = 0.12856 Ha, K = 0.03554 Ha, |d| = 1.59192 bohr
  K Hartree = 0.06468 Ha, K xc = -0.02913 Ha
  full: omega = 0.18657+0.00000j Ha, |X| = 1.01738, |Y| = 0.18727, (X+Y)^2 = 0.68910+0.00000j, f = 1.30321
  TDA: omega = 0.19965 Ha, f = 2.02384, ratio = 1.5530
exchange fraction c = 0.1, fixed orbitals: sum f = 3.71160, shift = -0.28848
ALL CHECKS PASSED
```
